# Crossings of Charge-State Parabolas with Unequal Curvatures: verification in Python

```python
"""Crossings of two charge-state parabolas with unequal curvatures.
V1(x) = c1 x^2,  V2(x) = c2 (x-d)^2 + dE,  d >= 0.
Result under test: with D = c1 c2 d^2 + (c1-c2) dE and c1 != c2 there are
two crossings for D > 0, a tangency for D = 0, and none for D < 0.
x: mass-weighted coordinate from minimum 1 (amu^(1/2) Angstrom)
c1, c2: half the curvatures (eV / (amu Angstrom^2)); dE: minimum 2 minus 1 (eV)
S1 = c1 d^2, S2 = c2 d^2: relaxation energies (eV)
"""
import mpmath as mp
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def v1(x, c1):
    return c1 * x**2


def v2(x, c2, d, dE):
    return c2 * (x - d)**2 + dE


def numeric_crossings(c1, c2, d, dE, half_range=80.0):
    """Sign changes of V1-V2 on a grid, refined by bracketing."""
    def gap(x):
        return v1(x, c1) - v2(x, c2, d, dE)
    # the unequal ends keep round-number roots off the grid points
    grid = np.linspace(-half_range - 0.00123, half_range + 0.00377,
                       int(200 * half_range) + 1)
    signs = np.sign(gap(grid))
    places = np.where(signs[:-1] * signs[1:] < 0)[0]
    roots = [brentq(gap, grid[i], grid[i + 1], xtol=1e-13) for i in places]
    return sorted(roots, key=abs)


def formula_crossings(c1, c2, d, dE):
    """Lower and upper crossing for unequal curvatures and D > 0."""
    D = c1 * c2 * d**2 + (c1 - c2) * dE
    if D < 0:
        return []
    s = np.sqrt(D)
    return [(c2 * d**2 + dE) / (c2 * d + s), -(c2 * d + s) / (c1 - c2)]


def barriers(S1, S2, dE):
    R = np.sqrt(S1 * S2 + (S1 - S2) * dE)
    return (S1 * (S2 + dE)**2 / (S2 + R)**2,
            S2 * (S1 - dE)**2 / (S1 + R)**2)


# Random parameters: count, position, slopes, location and barriers
rng = np.random.default_rng(7)
tally = {0: 0, 2: 0}
between_count = 0
while sum(tally.values()) < 300:
    c1, c2 = rng.uniform(0.2, 1.0, 2)
    if abs(c1 - c2) < 0.1:
        continue
    d, dE = rng.uniform(0.2, 3.0), rng.uniform(-4.0, 4.0)
    found = numeric_crossings(c1, c2, d, dE)
    predicted = formula_crossings(c1, c2, d, dE)
    assert len(found) == len(predicted)
    tally[len(found)] += 1
    if not found:
        continue
    assert np.allclose(found, predicted, rtol=0, atol=1e-6)
    low, up = found
    s = np.sqrt(c1 * c2 * d**2 + (c1 - c2) * dE)
    h = 1e-3
    for root, sign in ((low, 1), (up, -1)):
        right = v1(root + h, c1) - v2(root + h, c2, d, dE)
        left = v1(root - h, c1) - v2(root - h, c2, d, dE)
        assert abs((right - left) / (2 * h) - sign * 2 * s) < 1e-6
    assert up < 0 if c1 > c2 else up > d
    S1, S2 = c1 * d**2, c2 * d**2
    is_between = 0 < low < d
    assert is_between == (-S2 < dE < S1)
    between_count += is_between
    e12, e21 = barriers(S1, S2, dE)
    assert abs(e12 - v1(low, c1)) < 1e-6
    assert abs(e21 - (v2(low, c2, d, dE) - dE)) < 1e-6
assert min(tally.values()) > 20
assert 20 < between_count < tally[2]

# Threshold from the extremum of the energy difference, both stiffness orders
for c1, c2 in ((0.7, 0.3), (0.3, 0.7)):
    d, orient = 1.3, np.sign(c1 - c2)
    best = minimize_scalar(
        lambda x: orient * (v1(x, c1) - v2(x, c2, d, 0.0)),
        bounds=(-20, 20), method="bounded", options={"xatol": 1e-9})
    threshold = orient * best.fun
    assert abs(threshold + c1 * c2 * d**2 / (c1 - c2)) < 1e-9
    assert abs(best.x + c2 * d / (c1 - c2)) < 1e-5
    assert len(numeric_crossings(c1, c2, d, threshold + orient * 0.01)) == 2
    assert len(numeric_crossings(c1, c2, d, threshold - orient * 0.01)) == 0

# Equal curvatures and coincident minima
c, d = 0.4, 1.2
S = c * d**2
for dE in (-1.0, 0.2, 1.5):
    found = numeric_crossings(c, c, d, dE)
    assert len(found) == 1
    assert abs(found[0] - (S + dE) * d / (2 * S)) < 1e-8
    assert abs(v1(found[0], c) - (S + dE)**2 / (4 * S)) < 1e-8
assert len(numeric_crossings(c, c, 0.0, 0.3)) == 0
found = numeric_crossings(0.5, 0.2, 0.0, 0.6)
assert np.allclose(sorted(found), [-np.sqrt(2), np.sqrt(2)], atol=1e-8)
assert len(numeric_crossings(0.5, 0.2, 0.0, -0.6)) == 0

# Worked example
hw1, hw2, d = 0.060, 0.040, 2.5


def half_curvature(phonon_eV):
    omega = phonon_eV * const.e / const.hbar
    return 0.5 * const.atomic_mass * const.angstrom**2 * omega**2 / const.e


c1, c2 = half_curvature(hw1), half_curvature(hw2)
S1, S2 = c1 * d**2, c2 * d**2
print("x and d in amu^(1/2) Angstrom; energies in eV")
print(f"phonon energies 1, 2: {hw1*1000:.0f}, {hw2*1000:.0f} meV")
print(f"d = {d:.2f}")
print(f"c1, c2 = {c1:.5f}, {c2:.5f} eV/(amu Angstrom^2)")
print(f"S1, S2 = {S1:.4f}, {S2:.4f} eV")

touch = minimize_scalar(lambda x: v1(x, c1) - v2(x, c2, d, 0.0),
                        bounds=(-20, 20), method="bounded",
                        options={"xatol": 1e-9})
dE_t = touch.fun
assert abs(dE_t + S1 * S2 / (S1 - S2)) < 1e-9
print(f"threshold dE_t = {dE_t:.4f} eV = {dE_t*const.e/const.value('Hartree energy'):.5f} hartree")
print(f"touching point x_t = {touch.x:.4f}")
print(f"energy at touch above minimum 1 = {v1(touch.x, c1):.4f} eV")

dE_none = -2.51
for dE in (0.5, -1.5, dE_t + 0.01, dE_t - 0.01, dE_none):
    D = c1 * c2 * d**2 + (c1 - c2) * dE
    found = numeric_crossings(c1, c2, d, dE)
    assert len(found) == len(formula_crossings(c1, c2, d, dE))
    print(f"dE = {dE:.4f} eV: D = {D:.5f} eV^2/(amu A^2), crossings {len(found)}")
    if found:
        low, up = found
        e12, e21 = barriers(S1, S2, dE)
        assert abs(e12 - v1(low, c1)) < 1e-7
        assert abs(e21 - (v1(low, c1) - dE)) < 1e-7
        print(f"  x_low = {low:.4f}, x_up = {up:.4f}")
        print(f"  lower barriers 1->2, 2->1: {e12:.4f}, {e21:.4f} eV")
        print(f"  upper crossing above minimum 1: {v1(up, c1):.4f} eV")

# Upper crossing recedes as curvatures become equal; c2 stays fixed
dE = 0.5
equal_x = (S2 + dE) * d / (2 * S2)
print(f"Approach to equal curvatures, c2 fixed, dE = {dE:.2f} eV")
for delta in (0.5, 0.1, 0.01, -0.01):
    low, up = numeric_crossings(c2 * (1 + delta), c2, d, dE, 1000.0)
    print(f"  c1/c2 = {1+delta:.2f}: x_low = {low:.4f}, x_up = {up:.2f}")
    if abs(delta) == 0.01:
        assert abs(low - equal_x) < 0.02
        assert abs(up * delta / (-2 * d) - 1) < 0.02
print(f"  c1/c2 = 1: single x = {equal_x:.4f}")

# Vibrational overlap when the potential curves do not cross.
# It is a small remainder of cancelling oscillations, hence 40 digits.
mp.mp.dps = 40
length1 = mp.sqrt(mp.mpf(hw1) / (2 * mp.mpf(c1)))
length2 = mp.sqrt(mp.mpf(hw2) / (2 * mp.mpf(c2)))


def overlaps_by_quadrature(intervals, highest):
    """Overlaps of the state-1 ground level with state-2 levels 0..highest."""
    step = 24 * length1 / intervals
    totals = [mp.mpf(0)] * (highest + 1)
    for i in range(intervals + 1):
        x = -12 * length1 + i * step
        y = (x - d) / length2
        weight = step * mp.exp(-(x / length1)**2 / 2)
        weight /= mp.sqrt(mp.pi * length1 * length2)
        previous = mp.mpf(0)
        current = mp.exp(-y**2 / 2)
        for n in range(highest + 1):
            totals[n] += weight * current
            following = (root_up[n] * y * current
                         - root_down[n] * previous)
            previous, current = current, following
    return totals


def overlap_by_hermite(n):
    """Closed form from the generating function of Hermite polynomials."""
    ratio = (length2 / length1)**2
    shift = d / length2
    beta = mp.sqrt((ratio - 1) / (ratio + 1))
    argument = -ratio * shift / ((ratio + 1) * beta)
    front = mp.sqrt(2 * mp.sqrt(ratio) / (ratio + 1))
    front *= mp.exp(-ratio * shift**2 / (2 * (ratio + 1)))
    return (front * beta**n * mp.hermite(n, argument)
            / mp.sqrt(mp.mpf(2)**n * mp.factorial(n)))


level = (-dE_none + hw1 / 2) / hw2 - 0.5
n_res = round(level)
assert abs(level - n_res) < 1e-9
root_up = [mp.sqrt(mp.mpf(2) / (n + 1)) for n in range(n_res + 1)]
root_down = [mp.sqrt(mp.mpf(n) / (n + 1)) for n in range(n_res + 1)]
coarse = overlaps_by_quadrature(500, n_res)
fine = overlaps_by_quadrature(1000, n_res)
assert abs(sum(value**2 for value in fine) - 1) < 1e-8
assert abs(coarse[n_res] / fine[n_res] - 1) < 1e-10
assert abs(overlap_by_hermite(n_res) / fine[n_res] - 1) < 1e-10
print(f"No crossing, dE = {dE_none:.2f} eV: resonant state-2 level n = {n_res}")
print(f"  squared overlap with state-1 ground level = {float(fine[n_res]**2):.3e}")
print(f"Random tests: {tally[2]} with two crossings, {tally[0]} with none")
print("tests ok")
```

Running it gives:

```
x and d in amu^(1/2) Angstrom; energies in eV
phonon energies 1, 2: 60, 40 meV
d = 2.50
c1, c2 = 0.43061, 0.19138 eV/(amu Angstrom^2)
S1, S2 = 2.6913, 1.1961 eV
threshold dE_t = -2.1530 eV = -0.07912 hartree
touching point x_t = -2.0000
energy at touch above minimum 1 = 1.7224 eV
dE = 0.5000 eV: D = 0.63467 eV^2/(amu A^2), crossings 2
  x_low = 1.3302, x_up = -5.3302
  lower barriers 1->2, 2->1: 0.7619, 0.2619 eV
  upper crossing above minimum 1: 12.2338 eV
dE = -1.5000 eV: D = 0.15622 eV^2/(amu A^2), crossings 2
  x_low = -0.3478, x_up = -3.6522
  lower barriers 1->2, 2->1: 0.0521, 1.5521 eV
  upper crossing above minimum 1: 5.7437 eV
dE = -2.1430 eV: D = 0.00239 eV^2/(amu A^2), crossings 2
  x_low = -1.7955, x_up = -2.2045
  lower barriers 1->2, 2->1: 1.3883, 3.5313 eV
  upper crossing above minimum 1: 2.0926 eV
dE = -2.1630 eV: D = -0.00239 eV^2/(amu A^2), crossings 0
dE = -2.5100 eV: D = -0.08540 eV^2/(amu A^2), crossings 0
Approach to equal curvatures, c2 fixed, dE = 0.50 eV
  c1/c2 = 1.50: x_low = 1.5365, x_up = -11.54
  c1/c2 = 1.10: x_low = 1.7138, x_up = -51.71
  c1/c2 = 1.01: x_low = 1.7663, x_up = -501.77
  c1/c2 = 0.99: x_low = 1.7788, x_up = 498.22
  c1/c2 = 1: single x = 1.7725
No crossing, dE = -2.51 eV: resonant state-2 level n = 63
  squared overlap with state-1 ground level = 2.271e-15
Random tests: 240 with two crossings, 60 with none
tests ok
```
